# Landau coefficients of a ferroelectric film clamped to a cubic substrate

## A film made of two independent springs

Suppose that pulling a film along $x$ does not change its length along $y$. Each in-plane axis is then a separate spring with compliance $s_{11}$ (strain per stress). Let the film carry a polarization $P$ along its normal. If it were free, electrostriction would give each in-plane axis the strain $Q_{12}P^2$. The substrate imposes the strain $u$ instead, so each spring is stretched by $u-Q_{12}P^2$ and stores the energy density $(u-Q_{12}P^2)^2/(2s_{11})$. The two axes together store

$$\frac{(u-Q_{12}P^2)^2}{s_{11}}=\frac{u^2}{s_{11}}-\frac{2Q_{12}u}{s_{11}}P^2+\frac{Q_{12}^2}{s_{11}}P^4 .$$

The cross term changes the $P^2$ coefficient of the Landau energy and is proportional to the misfit. The last term raises the $P^4$ coefficient and is present even at $u=0$, because a clamped film cannot take up the strain its polarization asks for. In a real cubic crystal the two axes are coupled by $s_{12}$. The derivation below shows that this replaces $s_{11}$ by $s_{11}+s_{12}$.

## Statement and conventions

The film is a single domain, coherent with a thick (001) cubic substrate. Its top face is free of traction, its electrodes are ideal and short-circuited, and $\mathbf P=(0,0,P)$. Its parent phase is cubic. At zero stress its energy density is

$$G_0=a_1P^2+a_{11}P^4+a_{111}P^6 ,$$

with no factors $1/2$ or $1/4$. The misfit strain is $u=(a_s-a_f)/a_f$, where $a_s$ is the in-plane lattice parameter imposed by the substrate and $a_f$ that of the stress-free cubic film material, extrapolated to the working temperature. Compression means $u<0$. With $S=s_{11}+s_{12}$, the clamped film has the energy

$$F=\frac{u^2}{S}+a_3^*P^2+a_{33}^*P^4+a_{111}P^6,$$

$$a_3^*=a_1-\frac{2Q_{12}u}{S},\qquad a_{33}^*=a_{11}+\frac{Q_{12}^2}{S}.$$

This holds for linear elasticity and for spontaneous strain quadratic in $P$.

Some codes write $\tfrac12AP^2+\tfrac14BP^4$. Then $A=2a_1$ and $B=4a_{11}$, so the shifts to add are $-4Q_{12}u/S$ and $+4Q_{12}^2/S$. The input $a_{11}$ must be the stress-free coefficient; one fitted at fixed strain already contains elastic energy.

## Derivation

**Stress in the film.** With stress as the independent variable, the Gibbs energy is $G_0$ minus the elastic and electrostrictive terms. The traction-free face gives $\sigma_3=0$ and no out-of-plane shear stress. The in-plane shear strain is $s_{44}\sigma_6+Q_{44}P_xP_y$. It must vanish, and $P_x=P_y=0$, so $\sigma_6=0$. There remains

$$G=G_0-\tfrac12s_{11}(\sigma_1^2+\sigma_2^2)-s_{12}\sigma_1\sigma_2-Q_{12}(\sigma_1+\sigma_2)P^2 .$$

Strain is $-\partial G/\partial\sigma$, and the substrate sets both in-plane strains to $u$:

$$s_{11}\sigma_1+s_{12}\sigma_2+Q_{12}P^2=u,\qquad s_{12}\sigma_1+s_{11}\sigma_2+Q_{12}P^2=u .$$

Subtraction gives $(s_{11}-s_{12})(\sigma_1-\sigma_2)=0$. A stable cubic crystal has $s_{11}>s_{12}$, so the stresses are equal, and either equation gives

$$\sigma=\frac{u-Q_{12}P^2}{S}.$$

**The energy to minimise.** $G$ is the right potential when stress is held fixed. The substrate holds strain fixed, so the stress must be exchanged for strain by a Legendre transformation:

$$F=G+u(\sigma_1+\sigma_2).$$

To see that this is the correct choice, differentiate at fixed $u$, letting the stresses follow $P$:

$$\frac{dF}{dP}=\frac{\partial G}{\partial P}+\sum_{i=1,2}\left(\frac{\partial G}{\partial\sigma_i}+u\right)\frac{d\sigma_i}{dP}=\frac{\partial G}{\partial P}.$$

Each bracket vanishes because $\partial G/\partial\sigma_i=-u$. The slope of $F$ is therefore the electric field $E=\partial G/\partial P$, and minima of $F$ are the short-circuit states.

**Substitution.** With $\sigma_1=\sigma_2=\sigma$,

$$F-G_0=-S\sigma^2-2Q_{12}P^2\sigma+2u\sigma=-S\sigma^2+2\sigma(u-Q_{12}P^2).$$

Since $u-Q_{12}P^2=S\sigma$, the right side is $-S\sigma^2+2S\sigma^2=S\sigma^2$, that is,

$$F=G_0+\frac{(u-Q_{12}P^2)^2}{S}.$$

Expanding the square gives the stated coefficients. Nothing of order $P^6$ appears, so $a_{111}$ is unchanged. The added energy is that of a biaxially stressed sheet, and stability requires it to be positive, so $S>0$. The quartic shift is thus never negative. In an elastically soft film, $S\to\infty$, both shifts vanish.

**What happens if the Legendre term is left out.** Writing $q=Q_{12}P^2$ and inserting $\sigma$ into $G$ alone gives

$$G-G_0=-\frac{(u-q)^2+2q(u-q)}{S}=-\frac{(u-q)(u+q)}{S}=-\frac{u^2}{S}+\frac{Q_{12}^2}{S}P^4 .$$

The quartic shift is right, but the strain dependence of the $P^2$ coefficient has disappeared. An implementation whose transition temperature does not respond to $u$ should be examined for this fault.

**A second route.** One can start instead from the elastic energy written in all six strains, fix the three in-plane strains at $(u,u,0)$, and minimise over the other three. This was done numerically with the parameters below for $u=-2$, $-1$, $0$ and $+1.5\,\%$, at 300 and 450 K. The $P^2$ and $P^4$ coefficients extracted from the resulting energies agreed with the formulas to within one part in a million. The normal strain follows from $-\partial G/\partial\sigma_3$ at $\sigma_3=0$:

$$u_3=2s_{12}\sigma+Q_{11}P^2 .$$

## Consequences

**Polarization.** Setting $dF/dP=2P(a_3^*+2a_{33}^*P^2+3a_{111}P^4)=0$ and solving the quadratic in $P^2$ gives

$$P^2=\frac{-a_{33}^*+\sqrt{a_{33}^{*2}-3a_3^*a_{111}}}{3a_{111}} .$$

For $a_{111}>0$ and $a_3^*<0$ the square root exceeds $|a_{33}^*|$, so this is the one positive root, and it is a minimum. For $a_3^*>0$ and $a_{33}^*<0$ a polar minimum may also exist, but its energy must be compared with that of $P=0$.

**Transition temperature.** Let $a_1=a_0(T-T_0)$. The state $P=0$ becomes unstable against normal polarization where $a_3^*=0$, at

$$T^*=T_0+\frac{2Q_{12}u}{a_0S}.$$

With $Q_{12}<0$, compression raises $T^*$: squeezing the plane favours a polarization that contracts the plane. If $a_{33}^*>0$ at $T^*$, polarization grows continuously from zero. If $a_{33}^*<0$, it jumps. The jump occurs where a polar state has the same energy as $P=0$, so that $a_3^*+a_{33}^*P^2+a_{111}P^4$ has a double root in $P^2$. This requires $a_{33}^{*2}=4a_3^*a_{111}$, and the polarization there is $P^2=-a_{33}^*/(2a_{111})$.

**The unstressed film.** The substrate adds to $dF/dP$ the term $-4Q_{12}P(u-Q_{12}P^2)/S$. It vanishes at the free crystal's polarization $P_f$ if $u=Q_{12}P_f^2$. A film with this misfit is unstressed and has the polarization of the free crystal, although both of its Landau coefficients are shifted. The two shifts must therefore be applied together.

**In-plane polarization.** A small $P_x$ asks for strains $Q_{11}P_x^2$ along $x$ and $Q_{12}P_x^2$ along $y$. Around $P=0$ both axes carry the stress $u/S$, so the elastic energy changes by $-(u/S)(Q_{11}+Q_{12})P_x^2$, and the coefficient of $P_x^2$ is

$$a_1-\frac{(Q_{11}+Q_{12})u}{S}.$$

When $Q_{11}+Q_{12}>0$ and $Q_{12}<0$, as below, compression hinders in-plane polarization and tension favours it. The formulas for $a_3^*$ and $a_{33}^*$ remain algebraically true under tension and near zero misfit, but they may then describe a state that the film does not adopt.

## Worked example: 20 nm of BaTiO3

The film is at 300 K with $u=-1\,\%$. The material coefficients are rough, rounded values for BaTiO3:

- $a_0=3.3\times10^5$ J m/(C² K), $T_0=383$ K
- $a_{11}=3.6\times10^6\,(T-448\ \text{K})$ J m⁵/C⁴, $a_{111}=6.6\times10^9$ J m⁹/C⁶
- $Q_{11}=0.11$, $Q_{12}=-0.043$ m⁴/C²
- $s_{11}=8.3\times10^{-12}$, $s_{12}=-2.7\times10^{-12}$ Pa⁻¹

The remaining coefficients enter only when $\mathbf P$ has several components: $a_{12}=4.9\times10^8$ J m⁵/C⁴, $a_{112}=2.9\times10^9$ and $a_{123}=3.7\times10^{10}$ J m⁹/C⁶, $Q_{44}=0.059$ m⁴/C², $s_{44}=9.2\times10^{-12}$ Pa⁻¹.

**Coefficients.** Here $S=5.6\times10^{-12}$ Pa⁻¹. In SI units,

$$-\frac{2(-0.043)(-0.01)}{5.6\times10^{-12}}=-1.536\times10^8,\qquad \frac{(0.043)^2}{5.6\times10^{-12}}=3.302\times10^8 .$$

At 300 K, $a_1=-0.274\times10^8$ and $a_{11}=-5.328\times10^8$. Hence $a_3^*=-1.810\times10^8$ and $a_{33}^*=-2.026\times10^8$. The misfit makes the quadratic coefficient more than six times as large in magnitude.

**Polarization.** The square root is $\sqrt{0.041+3.583}\times10^9=1.904\times10^9$, so

$$P^2=\frac{0.203+1.904}{19.8}=0.1064\ \text{C}^2/\text{m}^4,$$

and $P=0.326$ C/m² $=32.6$ µC/cm². At the same temperature:

| Case | $P$ (µC/cm²) |
|---|---|
| free crystal | 27.0 |
| quartic shift alone ($u=0$) | 22.1 |
| quadratic shift alone | 35.5 |
| both shifts | 32.6 |

Clamping at zero misfit lowers the normal polarization; compression more than restores it. The second row keeps $\mathbf P$ along the normal. With these coefficients a film at $u=0$ lowers its energy further by tilting $\mathbf P$ away from the normal, so this row isolates the effect of clamping and is not the film's equilibrium state. The third row is a calculation with one term removed, not a state that can be prepared.

**Stress and strain.** The stress is $\sigma=(-0.01+0.043\times0.1064)/S=-0.97$ GPa. The normal strain is $0.52\,\%$ from the elastic response plus $1.17\,\%$ from electrostriction, or $1.69\,\%$.

**Direction of $\mathbf P$.** Minimising the energy over all three components at $u=-1\,\%$ returned $(0,0,32.6)$ µC/cm², which supports the assumed direction. At $u=+1\,\%$ it returned $(25.5,25.5,0)$: the polarization lies in the plane, along a diagonal.

**Transition.** The shift is $8.6\times10^{-4}/(3.3\times10^5\times5.6\times10^{-12})=465$ K, so $T^*=848$ K. At that temperature $a_{33}^*=1.77\times10^9$, which is positive, so the model transition is continuous. This last conclusion is fragile, as shown below.

**Clamping and the order of the transition.** The effect of clamping is clearest at $u=0$ with $P$ held along the normal. At $T_0$ the free crystal has $a_{11}=-2.34\times10^8$, while the clamped film has $a_{33}^*=+0.96\times10^8$. The free crystal therefore jumps, at 388.3 K, to 12.8 µC/cm². In a scan of the energy minimum in steps of 0.01 K, the largest change of $P$ in the clamped film was 0.41 µC/cm². This is what a continuous onset gives: just below $T_0$, $P^2\approx a_0(T_0-T)/(2a_{33}^*)$, and 0.01 K yields $P=0.0041$ C/m². The restriction to normal $P$ matters here, because at $u=0$ the quadratic coefficients of all three components are equal, and the film could choose another direction.

## Choosing the misfit strain correctly

For this film $T^*$ moves by 46.5 K for each $0.1\,\%$ of strain, so the reference lattice matters. At 300 K the free crystal is tetragonal, and its short axes are contracted by $Q_{12}P_f^2=-0.043\times(0.270)^2=-0.31\,\%$ relative to the cubic cell. If this contracted axis is used in place of $a_f$, a true misfit of $-1\,\%$ is entered as about $-0.69\,\%$, and $T^*$ comes out about 145 K too low. Dividing by $a_s$ instead of $a_f$ changes $u$ by about $0.01\,\%$, which moves $T^*$ by about 5 K.

## Effects outside the model

Each estimate below changes one thing and keeps the other settings of the example.

**Imperfect electrodes.** The screening charge in a real electrode sits slightly behind the interface. Represent this by an empty gap of effective length $\lambda$ at each electrode. Continuity of displacement and zero total voltage require

$$\varepsilon_0E+P=\varepsilon_0E_g,\qquad Ed+2\lambda E_g=0,$$

where $E$ is the field in the film, $E_g$ that in the gaps and $d$ the film thickness. Eliminating $E_g$,

$$E=-\frac{2\lambda P}{\varepsilon_0(d+2\lambda)} .$$

An energy term $a_dP^2$ has the slope $2a_dP$, which must equal $-E$. Therefore $a_d=\lambda/[\varepsilon_0(d+2\lambda)]$, to be added to $a_3^*$. For a rough $\lambda=0.01$ nm, $a_d=0.56\times10^8$ J m/C², about a third of the strain shift and of opposite sign. The polarization falls to 30.0 µC/cm² and $T^*$ by 171 K. Since $a_d$ varies nearly as $1/d$, the effect grows in thinner films. Splitting into domains, another response to this field, is not included.

**Misfit dislocations.** Let two crossed arrays of edge dislocations with Burgers vector $b$ each relieve a strain $r$. Their total line length per area is $2r/b$. For an isotropic film with shear modulus $\mu$ and Poisson ratio $\nu$, $1/S=2\mu(1+\nu)/(1-\nu)$. Take the usual estimate $\mu b^2\Lambda/[4\pi(1-\nu)]$ for the energy per line length, with $\Lambda=\ln(d/b)+1$. The energy per area in the unpolarized film is

$$W=\frac{2\mu(1+\nu)}{1-\nu}(|u|-r)^2d+\frac{2r\mu b\Lambda}{4\pi(1-\nu)} .$$

Setting $dW/dr=0$ gives the strain that remains:

$$|u|-r=\frac{b\Lambda}{8\pi(1+\nu)d} .$$

With a rough $b=0.4$ nm, and $\nu=-s_{12}/s_{11}=0.325$, this is $0.295\,\%$. At $-1\,\%$ the 20 nm film is thus strained well beyond the equilibrium estimated for its unpolarized state, the state it has above $T^*$. The value is rough, because BaTiO3 is not elastically isotropic. The isotropic form implies $\mu=1/[2(s_{11}-s_{12})]$, while $1/s_{44}$ is 2.4 times larger. With the cubic compliances, the factor $\mu/(1-\nu)=67$ GPa in the line energy becomes about 89 GPa for an edge dislocation along a cube axis. The residual strain is then about $0.39\,\%$, which would give $P=27.8$ µC/cm² and $T^*=565$ K in place of the values below. Polarization weakens the drive to relax: in the elastic term $|u|-r$ becomes $|u|-r-|Q_{12}|P^2$, so at 300 K the equilibrium strain is larger by $|Q_{12}|P^2$, about $0.4\,\%$. If the film relaxed to $-0.295\,\%$ before it became polarized, and kept this strain on cooling, $P$ would be 26.8 µC/cm² and $T^*$ 520 K. The polarization is then close to the free crystal's 27.0, as it should be, because the residual strain is near the unstressed value of $-0.31\,\%$.

**Thermal expansion.** Let $\Delta\alpha$ be the expansion coefficient of the substrate minus that of the film. Then $u(T)=u+\Delta\alpha(T-300\ \text{K})$, and $a_3^*=0$ must be solved with this $u(T)$. For a rough difference of $2\times10^{-6}$ K⁻¹, $T^*$ becomes 802 K if the substrate expands more and 905 K if it expands less.

**Input coefficients.** If $S$ were $10\,\%$ larger, $T^*$ would fall by 42 K. The linear law for $a_{11}$ is a separate concern, since at 848 K it is used far above the free crystal's transition. Freezing $a_{11}$ at its 300 K value leaves $a_{33}^*$ negative, so the transition becomes discontinuous. It moves up by only $a_{33}^{*2}/(4a_{111}a_0)=4.7$ K. Between these two choices of $a_{11}$ the transition temperature hardly changes, but the order of the transition does.

**Switching and breakdown.** The field along the polar branch is $E(P)=2a_3^*P+4a_{33}^*P^3+6a_{111}P^5$. Its most negative value between $P=0$ and the equilibrium polarization is the field at which a uniform film, with $P$ kept along the normal, must reverse. Its magnitude is 0.68 MV/cm, or 0.34 of a rough breakdown field of 2 MV/cm, so breakdown does not prevent switching in this estimate. Real films usually reverse by nucleation and growth of domains, which can begin at lower fields.

## The model beside real films

The room-temperature polarization of bulk BaTiO3 is roughly 26 µC/cm² and its transition lies roughly at 400 K, so the free-crystal values of 27 µC/cm² and 388 K are in the right range. A compression of $1\,\%$ is large but attainable in thin coherent films, and such films can stay strained beyond the equilibrium estimate because dislocations must first nucleate and move. The value $T^*=848$ K belongs to a fully coherent film with ideal electrodes. With the rough inputs used here, relaxation to the equilibrium strain of the unpolarized film is the largest departure: it lowers $T^*$ by about 330 K and $P$ by $18\,\%$, or by about 280 K and $15\,\%$ with the anisotropic line energy. Imperfect screening follows, with 171 K and $8\,\%$ at $\lambda=0.01$ nm. This order depends on the electrode: the shift of $T^*$ is nearly proportional to $\lambda$, and at $\lambda=0.02$ nm it reaches 342 K and exceeds that of relaxation. For design, the in-plane lattice parameter of the actual film should therefore be measured and used in place of $a_s$. The electrode term should be added to $a_3^*$ as well: with the rough $\lambda$ above it lowers $T^*$ by 171 K at 20 nm and still by about 34 K at 100 nm.

## Computed results

```
Inputs (rough BaTiO3 values)
a0 = 3.30e+05 J m/(C^2 K), T0 = 383 K
a11 = 3.60e+06*(T - 448 K) J m^5/C^4
a12 = 4.90e+08 J m^5/C^4
a111, a112, a123 = 6.60e+09, 2.90e+09, 3.70e+10 J m^9/C^6
Q11, Q12, Q44 = 0.11, -0.043, 0.059 m^4/C^2
s11, s12, s44 = 8.30e-12, -2.70e-12, 9.20e-12 1/Pa
T = 300 K, u = -1.00 %, thickness = 20 nm
Film coefficients at T
s11+s12 = 5.60e-12 1/Pa
a1 = -2.7390e+07 J m/C^2
shift of a1 = -1.5357e+08 J m/C^2
a3* = -1.8096e+08 J m/C^2
a11 = -5.3280e+08 J m^5/C^4
shift of a11 = 3.3018e+08 J m^5/C^4
a33* = -2.0262e+08 J m^5/C^4
Results at T
P film = 32.62 uC/cm2
P free crystal = 26.98 uC/cm2
P with quartic shift only = 22.09 uC/cm2
P with quadratic shift only = 35.53 uC/cm2
film minimum (Px,Py,Pz) = (0.00, 0.00, 32.62) uC/cm2
same at u = +1.00 %: (25.48, 25.48, 0.00) uC/cm2
in-plane stress = -0.969 GPa
normal strain = 1.693 %
Transition
T* film = 848.4 K, shift from T0 = 465.4 K
a33* at T* = 1.772e+09 J m^5/C^4
at T0: a11 = -2.340e+08, a33* = 9.618e+07 J m^5/C^4
free crystal transition = 388.30 K
largest P step per 0.01 K, free = 12.76 uC/cm2
largest P step per 0.01 K, clamped u=0 = 0.41 uC/cm2
Neglected effects
screening length (rough) = 0.010 nm per electrode
depolarizing field at P film = 0.368 MV/cm
depolarizing term added to a3* = 5.641e+07 J m/C^2
minimum with depolarization = (0.00, 0.00, 30.03) uC/cm2
drop of T* by depolarization = 171 K
Burgers vector (rough) = 0.4 nm, Poisson ratio = 0.325
equilibrium residual strain = -0.295 %
minimum at residual strain = (0.00, 0.00, 26.77) uC/cm2
T* at residual strain = 520 K
expansion mismatch (rough) = 2.0e-06 1/K
T* if substrate expands more = 802 K
T* if substrate expands less = 905 K
T* change for s11+s12 up 10 % = -42 K
T* change with a11 frozen at 300 K value = 4.7 K
uniform switching field = 0.679 MV/cm
breakdown field (rough) = 2.0 MV/cm
switching/breakdown ratio = 0.34
```
